Dear colleague,

Two pulse runs on your n-Ge bar, one dark and one under steady uniform light, determine both mobilities and the light-generated hole density. These data were made for this exercise and rounded as readings are:

| Run | Centroid shift | Growth of spatial variance |
|---|---|---|
| dark | $d_0$ = 3.70 mm | not used |
| lit | $d_1$ = 1.67 mm | $s_1$ = 0.228 mm² |

Both refer to profiles along the bar taken $\Delta t$ = 2 × 10⁻⁵ s apart, at $T$ = 300 K, field $E$ = 10 V/cm along $+x$ and ionised donor density $N$ = 2 × 10¹⁵ cm⁻³. Independent standard errors are 0.02 mm for each shift and 0.002 mm² for $s_1$; the other settings are taken as error-free.

**Transport equation.** I assume one dimension, uniform $N$, equal mobilities in both runs, the Einstein relation $D=\mu V_T$ with $V_T=k_BT/q$, $q>0$, and quasi-neutrality, $n=N+p$. With net recombination $U$,

$$\partial_t p=D_n p''+\mu_n(nE)'-U,\qquad \partial_t p=D_p p''-\mu_p(pE)'-U .$$

Multiply the first by $p\mu_p$, the second by $n\mu_n$, and add. The $E'$ terms cancel. Dividing by $w=n\mu_n+p\mu_p$ gives

$$\partial_t p=D_a p''-\mu_a E\,p'-U,$$

$$D_a=\frac{(n+p)D_nD_p}{nD_n+pD_p},\qquad \mu_a=\frac{(n-p)\mu_n\mu_p}{w}.$$

Here positive $\mu_a$ means drift along $E$. For $p\ll n$ these become $D_p$ and $\mu_p$; for $p\gg N$ they tend to $2D_nD_p/(D_n+D_p)$ and zero.

**Inversion.** For a pulse small against the uniform background, with $U$ linear in the excess, $D_a$ and $\mu_a$ are constants. The first two moments then give a shift $\mu_aE\Delta t$ and a variance growth $2D_a\Delta t$. Taking $p\ll n$ in the dark run,

$$\mu_p=\frac{d_0}{E\Delta t},\qquad m\equiv\mu_a=\frac{d_1}{E\Delta t},\qquad A\equiv\frac{D_a}{V_T}=\frac{s_1}{2V_T\Delta t}.$$

Since $A\pm m$ equals $2n\mu_n\mu_p/w$ and $2p\mu_n\mu_p/w$ respectively, $S\equiv2\mu_p-A-m=2p\mu_p^2/w$. Hence

$$p=N\frac{A-m}{2m},\qquad \mu_n=\mu_p\frac{A-m}{S}.$$

**Errors.** To first order,

$$\delta\mu_n=\frac{-(A^2-m^2)\,\delta\mu_p+2\mu_p(\mu_p-m)\,\delta A+2\mu_p(A-\mu_p)\,\delta m}{S^2},$$

$$\delta p=\frac{NA}{2m}\left(\frac{\delta A}{A}-\frac{\delta m}{m}\right).$$

The coefficients of $\delta\mu_p,\delta A,\delta m$ in the first line are −9.56, 8.62 and 3.01. Adding independent contributions in quadrature:

- $\mu_p$ = 1850 ± 10 cm²/(V s)
- $\mu_n$ = 3840 ± 190 cm²/(V s)
- $p$ = (1.64 × 10¹⁵) ± (3.9 × 10¹³) cm⁻³

The variance contributes most to the error of $\mu_n$, so refine that reading first.

**Neutrality check.** Neutrality makes the total current uniform. At the centre of a Gaussian excess $u$ of variance $\sigma^2$, where $p'=0$, Gauss's law then gives the charge density $\rho$:

$$\frac{\rho}{qu}=\frac{\lambda^2}{\sigma^2},\qquad \lambda^2=\frac{\varepsilon V_T(\mu_n-\mu_p)}{qw}.$$

This is the squared ratio of a Debye-type length to the pulse width. With the compiled static dielectric constant 16.2 (Ioffe Institute, 300 K), $\lambda$ = 52.0 nm. Because $\sigma^2>s_1$ at the later delay, the lit pulse has $\rho/(qu)$ below 1.2 × 10⁻⁸ at its centre.